# g Factor of a Bound s Electron and Its Nuclear-Size Shift: a program that tests the result

```python
"""
Result under test: for an s state of a Dirac electron in a central potential
V(r) that does not depend on the electron mass m,
    g = (2/3) * (1 + (2/c^2) dE/dm),
and for a nucleus of charge Z and mean square charge radius <r^2>, to leading
order in Z*alpha and in the nuclear size,
    delta g = (8/3) (Z alpha)^4 <r^2> / (n^3 lambda^2),  lambda = hbar/(m c).
Symbols: E bound energy with rest energy; G, F large and small radial functions
(times r); beta Dirac matrix; a = Z*alpha; gamma = sqrt(1-a^2).
Internal units: hbar = c = 1 and physical electron mass = 1, so that lengths
are in reduced Compton wavelengths. The mass is varied around 1.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import eval_genlaguerre
from mpmath import mp, mpf

mp.dps = 40


# ---------- angular part of the magnetic energy, from explicit matrices ------
def angular_factor():
    """Angular integral of psi^+ (n x alpha)_z psi for spin up, G = F = 1."""
    sigma = [np.array([[0, 1], [1, 0]], complex),
             np.array([[0, -1j], [1j, 0]]),
             np.array([[1, 0], [0, -1]], complex)]
    zero = np.zeros((2, 2))
    alpha = [np.block([[zero, s], [s, zero]]) for s in sigma]
    spin_up = np.array([1, 0], complex)
    total = 0.0
    for cos_t, weight in zip(*np.polynomial.legendre.leggauss(8)):
        sin_t = np.sqrt(1 - cos_t**2)
        for phi in 2 * np.pi * np.arange(8) / 8:
            n = [sin_t * np.cos(phi), sin_t * np.sin(phi), cos_t]
            sigma_n = sum(n[i] * sigma[i] for i in range(3))
            psi = np.concatenate([spin_up, -1j * sigma_n @ spin_up])
            psi = psi / np.sqrt(4 * np.pi)
            operator = n[0] * alpha[1] - n[1] * alpha[0]
            total += weight * 2 * np.pi / 8 * (psi.conj() @ operator @ psi).real
    return total


ANGULAR = angular_factor()
assert abs(ANGULAR + 4 / 3) < 1e-12


# ---------- smooth wells: diagonalization in a Laguerre basis ----------------
def make_basis(decay, size=36):
    nodes, weights = np.polynomial.legendre.leggauss(400)
    r_max = 260 / (2 * decay)
    r = 0.5 * r_max * (nodes + 1)
    w = 0.5 * r_max * weights
    x = 2 * decay * r
    large, small = [], []
    for k in range(size):
        norm = np.sqrt((2 * decay)**3 / ((k + 1) * (k + 2)))
        lag = eval_genlaguerre(k, 2, x)
        dlag = -eval_genlaguerre(k - 1, 3, x) if k > 0 else 0 * x
        large.append(norm * r * lag * np.exp(-x / 2))
        small.append(norm * r * 2 * decay * (dlag - lag / 2) * np.exp(-x / 2))
    return r, w, np.array(large), np.array(small)


def solve_well(basis, potential, mass, level):
    """Energy and integral of r*G*F for bound s state number level (from 0)."""
    r, w, large, small = basis
    v = potential(r)
    s_l = (large * w) @ large.T
    s_s = (small * w) @ small.T
    v_l = (large * w * v) @ large.T
    v_s = (small * w * v) @ small.T
    zero = np.zeros_like(s_l)
    ham = np.block([[v_l + mass * s_l, s_s], [s_s, v_s - mass * s_s]])
    energies, vectors = eigh(ham, np.block([[s_l, zero], [zero, s_s]]))
    index = np.where(energies > -mass)[0][level]
    size = len(large)
    big_g = vectors[:size, index] @ large
    big_f = vectors[size:, index] @ small
    return energies[index], np.sum(w * r * big_g * big_f)


def slope(function, h=5e-3):
    return (8 * (function(1 + h) - function(1 - h))
            - (function(1 + 2 * h) - function(1 - 2 * h))) / (12 * h)


def narrow(r):
    return -3.0 * np.exp(-r**2)


def bumped(r):
    return -1.5 * np.exp(-(r / 6)**2) + 0.5 * np.exp(-r**2)


print("angular factor of magnetic energy (spin up) =", f"{ANGULAR:.10f}")
for name, potential, decay, level in (("narrow well, 1s", narrow, 2.0, 0),
                                      ("bumped well, 2s", bumped, 1.5, 1)):
    basis = make_basis(decay)
    energy, integral = solve_well(basis, potential, 1.0, level)
    assert -1 < energy < 1
    g_magnetic = 2 * ANGULAR * integral
    de_dm = slope(lambda m: solve_well(basis, potential, m, level)[0])
    g_slope = 2 / 3 * (1 + 2 * de_dm)
    assert abs(g_magnetic - g_slope) < 1e-6
    print(f"{name}: E/(mc^2) = {energy:.7f}, dE/dm/c^2 = {de_dm:.7f}")
    print(f"{name}: g magnetic = {g_magnetic:.7f}, g slope = {g_slope:.7f}")
    if level == 0:
        total_slope = slope(lambda m: solve_well(
            basis, lambda r: m * potential(r), m, level)[0])
        g_wrong = 2 / 3 * (1 + 2 * total_slope)
        assert abs(g_wrong - g_magnetic) > 0.01
        print(f"{name}: wrong g if depth grows with m = {g_wrong:.6f}")


# ---------- extended nucleus: high-precision matching ------------------------
def inner(energy, mass, a, radius, y, shape):
    """Regular solution at r = y*radius inside a charged sphere or shell."""
    w0, w2 = (-3 * a / 2, a / 2) if shape == "sphere" else (-a, mpf(0))
    up = (energy + mass) * radius - w0
    down = (mass - energy) * radius + w0
    g_old = f_old = f_older = mpf(0)
    big_g = big_f = mpf(0)
    for k in range(26):
        g = mpf(1) if k == 0 else (up * f_old - w2 * f_older) / (2 * k)
        f = (down * g + w2 * g_old) / (2 * k + 3)
        big_g += g * y**(2 * k + 1)
        big_f += f * y**(2 * k + 2)
        g_old, f_older, f_old = g, f_old, f
    return big_g, big_f


def outer(energy, mass, a, r):
    """Decaying solution in the Coulomb potential -a/r."""
    lam = mp.sqrt(mass**2 - energy**2)
    gam = mp.sqrt(1 - a * a)
    first = gam - a * energy / lam
    x = 2 * lam * r
    f2 = mp.hyperu(first, 2 * gam + 1, x)
    f1 = (a * mass / lam - 1) * mp.hyperu(first + 1, 2 * gam + 1, x)
    envelope = x**gam * mp.exp(-x / 2)
    return (mp.sqrt(mass + energy) * (f1 + f2) * envelope,
            mp.sqrt(mass - energy) * (f1 - f2) * envelope)


def point_energy(mass, a, n):
    return mass / mp.sqrt(1 + (a / (n - 1 + mp.sqrt(1 - a * a)))**2)


def nuclear_energy(mass, a, n, radius, shape):
    def mismatch(energy):
        g_in, f_in = inner(energy, mass, a, radius, mpf(1), shape)
        g_out, f_out = outer(energy, mass, a, radius)
        return f_in / g_in * g_out - f_out

    guess = a**4 * radius**2 / n**3 / 2
    e0 = point_energy(mass, a, n) + guess
    e1 = e0 + guess / 10
    d0 = mismatch(e0)
    for _ in range(20):
        d1 = mismatch(e1)
        if d1 == d0:
            break
        step = -d1 * (e1 - e0) / (d1 - d0)
        e0, d0, e1 = e1, d1, e1 + step
        if abs(step) < mpf(10)**-32:
            break
    assert abs(e1 - e0) < mpf(10)**-30
    return e1


def size_shifts(a, n, radius, shape="sphere"):
    """Energy shift, its effect on g, energy and dE/dm at mass 1."""
    h = mpf(10)**-6
    energy = nuclear_energy(mpf(1), a, n, radius, shape)
    derivative = (nuclear_energy(1 + h, a, n, radius, shape)
                  - nuclear_energy(1 - h, a, n, radius, shape)) / (2 * h)
    e_point = point_energy(mpf(1), a, n)
    return energy - e_point, mpf(4) / 3 * (derivative - e_point), energy, derivative


def gauss_rule(count):
    rule = []
    for start in np.polynomial.legendre.leggauss(count)[0]:
        x = mpf(float(start))
        for _ in range(4):
            p0, p1 = mpf(1), x
            for k in range(2, count + 1):
                p0, p1 = p1, ((2 * k - 1) * x * p1 - (k - 1) * p0) / k
            dp = count * (x * p1 - p0) / (x * x - 1)
            x -= p1 / dp
        rule.append((x, 2 / ((1 - x * x) * dp * dp)))
    return rule


def radial_averages(energy, a, radius):
    """<beta> and integral of r*G*F for the uniform sphere, by quadrature."""
    rule = gauss_rule(24)
    norm = beta = magnetic = mpf(0)

    def add(r, weight, g, f):
        nonlocal norm, beta, magnetic
        norm += weight * (g * g + f * f)
        beta += weight * (g * g - f * f)
        magnetic += weight * r * g * f

    for x, w in rule:
        y = (x + 1) / 2
        add(y * radius, w * radius / 2, *inner(energy, 1, a, radius, y, "sphere"))
    scale = (inner(energy, 1, a, radius, mpf(1), "sphere")[0]
             / outer(energy, 1, a, radius)[0])
    r_max = 30 / mp.sqrt(1 - energy**2)
    panels = 11
    width = mp.log(r_max / radius) / panels
    for p in range(panels):
        for x, w in rule:
            r = radius * mp.exp(width * (p + (x + 1) / 2))
            g, f = outer(energy, 1, a, r)
            add(r, w * width / 2 * r, scale * g, scale * f)
    return beta / norm, magnetic / norm


fine = mpf(const.fine_structure)
compton = const.hbar / (const.m_e * const.c)
rest_ev = const.m_e * const.c**2 / const.e
rms_m = 3e-15
rms = mpf(rms_m / compton)
sphere_radius = rms * mp.sqrt(mpf(5) / 3)


def leading_g(a, n):
    return mpf(8) / 3 * a**4 * rms**2 / n**3


def leading_e(a, n):
    return mpf(2) / 3 * a**4 * rms**2 / n**3


# Worked example
Z = 10
a = Z * fine
shift_e, shift_g, energy, derivative = size_shifts(a, 1, sphere_radius)
beta_mean, magnetic = radial_averages(energy, a, sphere_radius)
g_magnetic = -mpf(8) / 3 * magnetic
g_slope = mpf(2) / 3 * (1 + 2 * derivative)
g_point = mpf(2) / 3 * (1 + 2 * point_energy(mpf(1), a, 1))
assert abs(beta_mean - derivative) < mpf(10)**-16
assert abs(g_magnetic - g_slope) < mpf(10)**-16
ratio_ten = shift_g / leading_g(a, 1)
larmor = const.physical_constants["Bohr magneton"][0] * 1.0 / const.h

print("fine-structure constant =", f"{float(fine):.10f}")
print("reduced Compton wavelength =", f"{compton * 1e15:.5f} fm")
print("electron rest energy =", f"{rest_ev:.3f} eV")
print("model nucleus: Z =", Z, ", rms radius =", f"{rms_m * 1e15:.1f} fm")
print("Z=10: Z*alpha =", f"{float(a):.8f}")
print("Z=10: uniform sphere radius =", f"{float(sphere_radius) * compton * 1e15:.5f} fm")
print("Z=10 1s: E/(mc^2) =", mp.nstr(energy, 16))
print("Z=10 1s: dE/dm/c^2 =", mp.nstr(derivative, 16))
print("Z=10 1s: <beta> by quadrature =", mp.nstr(beta_mean, 16))
print("Z=10 1s: g point nucleus =", mp.nstr(g_point, 16))
print("Z=10 1s: g magnetic integral =", mp.nstr(g_magnetic, 16))
print("Z=10 1s: g from mass slope =", mp.nstr(g_slope, 16))
print("Z=10 1s: |difference of the two g| =", mp.nstr(abs(g_magnetic - g_slope), 2))
print("Z=10 1s: energy size shift, full =", f"{float(shift_e) * rest_ev:.5e} eV")
print("Z=10 1s: energy size shift, leading =",
      f"{float(leading_e(a, 1)) * rest_ev:.5e} eV")
print("Z=10 1s: delta g, full =", f"{float(shift_g):.5e}")
print("Z=10 1s: delta g, leading formula =", f"{float(leading_g(a, 1)):.5e}")
print("Z=10 1s: full/leading delta g =", f"{float(ratio_ten):.5f}")
print("Z=10 1s: spin-flip frequency shift at 1 T, full =",
      f"{float(shift_g) * larmor:.3f} Hz")

# Weak-coupling limit, n dependence and insensitivity to the charge shape
a = fine
bound = 20 * a**2
ratios = []
for n in (1, 2, 3):
    shift_e, shift_g, _, _ = size_shifts(a, n, sphere_radius)
    ratio_e, ratio_g = shift_e / leading_e(a, n), shift_g / leading_g(a, n)
    assert abs(ratio_e - 1) < bound and abs(ratio_g - 1) < bound
    ratios.append(ratio_g)
    print(f"Z=1 {n}s: delta g = {float(shift_g):.5e}, full/leading:",
          f"g {float(ratio_g):.6f}, energy {float(ratio_e):.6f}")
assert abs(ratios[0] - 1) < abs(ratio_ten - 1) / 20
shell_ratio = size_shifts(a, 1, rms, "shell")[1] / leading_g(a, 1)
assert abs(shell_ratio - ratios[0]) < 5 * a**2
print("Z=1 1s: shell of same rms radius, full/leading delta g =",
      f"{float(shell_ratio):.6f}")

# Stronger coupling: ratio of the g shift to the energy shift
a = 50 * fine
gam = mp.sqrt(1 - a * a)
shift_e, shift_g, _, _ = size_shifts(a, 1, sphere_radius)
measured = shift_g / shift_e
predicted = mpf(4) / 3 * (1 + 2 * gam)
tolerance = 3 * a * rms     # next order in the nuclear size
assert abs(measured / predicted - 1) < tolerance
assert abs(measured / 4 - 1) > tolerance
print("Z=50 1s: gamma =", f"{float(gam):.6f}")
print("Z=50 1s: delta g/(energy shift/mc^2), full =", f"{float(measured):.5f}")
print("Z=50 1s: same ratio, (4/3)(1+2 gamma) =", f"{float(predicted):.5f}")

print("every check passed")
```

It prints:

```
angular factor of magnetic energy (spin up) = -1.3333333333
narrow well, 1s: E/(mc^2) = 0.4727085, dE/dm/c^2 = 0.4075076
narrow well, 1s: g magnetic = 1.2100101, g slope = 1.2100101
narrow well, 1s: wrong g if depth grows with m = -0.668399
bumped well, 2s: E/(mc^2) = 0.3383738, dE/dm/c^2 = 0.7579342
bumped well, 2s: g magnetic = 1.6772456, g slope = 1.6772456
fine-structure constant = 0.0072973526
reduced Compton wavelength = 386.15927 fm
electron rest energy = 510998.951 eV
model nucleus: Z = 10 , rms radius = 3.0 fm
Z=10: Z*alpha = 0.07297353
Z=10: uniform sphere radius = 3.87298 fm
Z=10 1s: E/(mc^2) = 0.997333879364251
Z=10 1s: dE/dm/c^2 = 0.9973338817356552
Z=10 1s: <beta> by quadrature = 0.9973338817356552
Z=10 1s: g point nucleus = 1.996445170899762
Z=10 1s: g magnetic integral = 1.99644517564754
Z=10 1s: g from mass slope = 1.99644517564754
Z=10 1s: |difference of the two g| = 2.2e-21
Z=10 1s: energy size shift, full = 6.07797e-04 eV
Z=10 1s: energy size shift, leading = 5.83042e-04 eV
Z=10 1s: delta g, full = 4.74778e-09
Z=10 1s: delta g, leading formula = 4.56394e-09
Z=10 1s: full/leading delta g = 1.04028
Z=10 1s: spin-flip frequency shift at 1 T, full = 66.451 Hz
Z=1 1s: delta g = 4.56579e-13, full/leading: g 1.000406, energy 1.000454
Z=1 2s: delta g = 5.70750e-14, full/leading: g 1.000453, energy 1.000501
Z=1 3s: delta g = 1.69112e-14, full/leading: g 1.000455, energy 1.000504
Z=1 1s: shell of same rms radius, full/leading delta g = 1.000409
Z=50 1s: gamma = 0.931059
Z=50 1s: delta g/(energy shift/mc^2), full = 3.80943
Z=50 1s: same ratio, (4/3)(1+2 gamma) = 3.81616
every check passed
```
